# The Adler–Wiser response function and its sign at imaginary frequency

## What goes wrong without a definite sign

The random-phase approximation for the correlation energy contains the logarithm of $1-w^{1/2}\chi_0w^{1/2}$, where $w$ is the Coulomb interaction and $\chi_0$ is the density response of independent electrons. If $w^{1/2}\chi_0w^{1/2}$ had an eigenvalue $1$, the logarithm would diverge; beyond $1$ it would become complex. At real frequencies $\chi_0$ also has poles. The energy is therefore computed at imaginary frequencies, and this is safe if $\chi_0$ is real, symmetric and has no positive eigenvalue there. These notes derive $\chi_0$ and establish those properties, starting from a case with a single active transition.

## Setting and first-order amplitudes

I use Rydberg atomic units, $\hbar=1$ and $2m=1$, so the one-electron Hamiltonian is $h=-\nabla^2+V$. Its orthonormal orbitals satisfy $h\varphi_p=\varepsilon_p\varphi_p$. The lowest orbitals, labelled $i$, hold two electrons each; those labelled $a$ are empty; $p$ and $q$ run over all. A gap separates filled from empty levels. I write $\omega_{pi}=\varepsilon_p-\varepsilon_i$, so $\omega_{ai}>0$. For an unbound spectrum, part of the sum over $a$ is an integral.

A weak real potential $\delta v(\mathbf r,t)$ is switched on from the far past. It is the total change in the potential each electron feels, so $\chi_0$ is not the response of interacting electrons to an external field alone. Expand the orbital that started as $\varphi_i$:

$$\psi_i(t)=\sum_p c_{pi}(t)\,e^{-i\varepsilon_pt}\varphi_p .$$

Insert this in $i\partial_t\psi_i=(h+\delta v)\psi_i$. The terms with $\varepsilon_p$ cancel, and projection on $\varphi_p$ leaves

$$i\dot c_{pi}=\sum_q e^{i(\varepsilon_p-\varepsilon_q)t}\langle p|\delta v|q\rangle c_{qi}.$$

To first order the right side may use the unperturbed values $c_{qi}=\delta_{qi}$. Hence, for $p\neq i$,

$$c_{pi}(t)=-i\int_{-\infty}^t dt'\,e^{i\omega_{pi}t'}\langle p|\delta v(t')|i\rangle. \tag{1}$$

For $p=i$ the same integral gives the correction to $c_{ii}=1$. It is purely imaginary because $\langle i|\delta v|i\rangle$ is real, so it changes only the phase of $\varphi_i$ at this order.

The density is $n=2\sum_i|\psi_i|^2$. Keeping the products of one unperturbed and one first-order term gives

$$\delta n(\mathbf r,t)=2\sum_i\sum_{p\ne i}\left[c_{pi}(t)e^{-i\omega_{pi}t}\varphi_i^*(\mathbf r)\varphi_p(\mathbf r)+\text{c.c.}\right]. \tag{2}$$

## A case with one transition

Let the potential grow as $\delta v=v(\mathbf r)e^{ut}$ with $u>0$. It vanishes in the far past, so no separate switching is needed. The integral in (1) is elementary:

$$c_{pi}(t)=-i\langle p|v|i\rangle\frac{e^{(i\omega_{pi}+u)t}}{i\omega_{pi}+u}
=\frac{\langle p|v|i\rangle}{iu-\omega_{pi}}\,e^{(i\omega_{pi}+u)t}, \tag{3}$$

since $-i/(i\omega+u)=1/[i(i\omega+u)]=1/(iu-\omega)$.

Now put four electrons in a flat one-dimensional well with hard walls at $x=0$ and $x=L=6$ bohr. Then

$$\varphi_n=\sqrt{2/L}\,\sin(n\pi x/L),\qquad \varepsilon_n=(n\pi/L)^2 ,$$

and levels 1 and 2 are filled. Choose $v=v_0\cos(\pi x/L)$. The product formula for sine and cosine gives

$$\cos(\pi x/L)\,\varphi_n=\tfrac12(\varphi_{n+1}+\varphi_{n-1}),\qquad \varphi_0=0 .$$

Level 2 is thus coupled to empty level 3 and to filled level 1, while level 1 is coupled only to level 2. Each nonzero matrix element is $v_0/2$.

The active transition has $\omega=\varepsilon_3-\varepsilon_2=2.46740-1.09662=1.37078$ Ry, or 18.65 eV. At $u=1$ Ry and $t=0$, equation (3) gives

$$\frac{c_{32}}{v_0}=\frac{1/2}{i-1.37078}=\frac{-1.37078-i}{2(1.37078^2+1)}=-0.23806-0.17367\,i$$

in units of 1/Ry. For the filled pair, whose spacing is 0.82247 Ry,

$$\frac{c_{21}}{v_0}=\frac{1/2}{i-0.82247}=-0.24530-0.29825\,i,$$

$$\frac{c_{12}}{v_0}=\frac{1/2}{i+0.82247}=0.24530-0.29825\,i .$$

These amplitudes are not small compared with $c_{32}$. In the density, however, both multiply the same product $\varphi_1\varphi_2$, and only their real parts enter. Those cancel. What remains at $t=0$ is

$$\delta n(x)=4\,\mathrm{Re}(c_{32})\,\varphi_2\varphi_3
=-\frac{2\omega}{\omega^2+u^2}\,v_0\,\varphi_2(x)\varphi_3(x). \tag{4}$$

The factor 4 is two for spin times two from adding the complex conjugate.

For numbers, use $\varphi_2\varphi_3=[\cos(\pi x/L)-\cos(5\pi x/L)]/L$. At $x=1$ bohr this is $\sqrt3/6=0.2887$ per bohr. With $v_0=0.01$ Ry,

$$\delta n(1)=4(-0.23806)(0.01)(0.2887)=-0.00275\ \text{bohr}^{-1}.$$

At $x=5$ bohr the orbital product, and hence the density change, has the opposite sign. On balance electrons leave the left half, where the potential was raised, and gather in the right half, since $\int_0^{L/2}\varphi_2\varphi_3\,dx=4/(5\pi)>0$. Locally the sign is not uniform: $\varphi_2\varphi_3$ is negative for $2<x<3$ bohr, so the density rises there.

To measure the response by one number, multiply $\delta n/v_0$ by the cosine and integrate. Since $\int\cos(\pi x/L)\varphi_2\varphi_3\,dx=1/2$,

$$Q(u)=-\frac{\omega}{\omega^2+u^2}. \tag{5}$$

At $u=1$ Ry, $Q=-1.37078/2.87904=-0.476$ per Ry. Two limits make sense of the formula. For $u\to0$ it becomes $-1/\omega=-0.730$ per Ry, the response to a static potential. For $u\gg\omega$ it tends to $-\omega/u^2$: the potential grows too quickly for the electrons to follow.

## Any weak potential

Equation (5) holds for one shape and one time dependence. To free both, define the response function by

$$\delta n(\mathbf r,t)=\int_{-\infty}^{\infty}dt'\int d\mathbf r'\,\chi_0(\mathbf r,\mathbf r';t-t')\,\delta v(\mathbf r',t').$$

Put (1) into (2), write out the matrix element as an integral over $\mathbf r'$, and collect the orbitals in

$$A_{ip}(\mathbf r,\mathbf r')=\varphi_i^*(\mathbf r)\varphi_p(\mathbf r)\varphi_p^*(\mathbf r')\varphi_i(\mathbf r').$$

The exponentials combine to $e^{-i\omega_{pi}(t-t')}$. The complex conjugate turns the prefactor $-i$ into $+i$, which is the origin of the minus sign in

$$\chi_0(\mathbf r,\mathbf r';\tau)=-2i\,\theta(\tau)\sum_{i,p}\left[A_{ip}e^{-i\omega_{pi}\tau}-A_{ip}^*e^{i\omega_{pi}\tau}\right]. \tag{6}$$

The step function $\theta(\tau)$ records that the integral in (1) stops at $t$. The term $p=i$ may be included, because $A_{ii}$ is real and its bracket vanishes.

The cancellation seen in the well is general. Let $p=j$ be another filled orbital. From the definition, $A_{ij}^*=A_{ji}$, and $\omega_{ji}=-\omega_{ij}$. The bracket for $(i,j)$ is therefore $A_{ij}e^{-i\omega_{ji}\tau}-A_{ji}e^{-i\omega_{ij}\tau}$, which is minus the bracket for $(j,i)$. Their sum is zero, and $p$ can be restricted to empty orbitals $a$.

A limit checks (6). Let $\tau\to0^+$ and keep all $p$ in the sum. Completeness gives

$$\sum_pA_{ip}=\varphi_i^*(\mathbf r)\varphi_i(\mathbf r')\,\delta(\mathbf r-\mathbf r')=|\varphi_i(\mathbf r)|^2\delta(\mathbf r-\mathbf r').$$

This is real, so the kernel starts from zero. That is right: a brief kick by a local potential first changes only the phase of each orbital at each point, and the density changes after the electrons have had time to move.

## From time to frequency

Take a potential proportional to $e^{-izt}$ with $\mathrm{Im}\,z>0$, which again vanishes in the far past. A complex potential is allowed here by linearity: its real and imaginary parts are two real drives. Substituting $t'=t-\tau$ shows that the response is also proportional to $e^{-izt}$, with

$$\chi_0(\mathbf r,\mathbf r';z)=\int_0^\infty d\tau\,e^{iz\tau}\chi_0(\mathbf r,\mathbf r';\tau).$$

The factor $|e^{iz\tau}|=e^{-\tau\,\mathrm{Im}z}$ makes the upper limit vanish, so

$$\int_0^\infty d\tau\,e^{i(z\mp\omega)\tau}=\frac{i}{z\mp\omega}.$$

Multiplication by $-2i$ gives the factor $+2$:

$$\chi_0(\mathbf r,\mathbf r';z)=2\sum_{i,a}\left[\frac{A_{ia}(\mathbf r,\mathbf r')}{z-\omega_{ai}}-\frac{A_{ia}^*(\mathbf r,\mathbf r')}{z+\omega_{ai}}\right]. \tag{7}$$

With occupations $f_p=1$ for filled and $0$ for empty orbitals, both terms fit one expression, the Adler–Wiser form:

$$\chi_0(\mathbf r,\mathbf r';z)=2\sum_{p,q}(f_p-f_q)\frac{\varphi_p^*(\mathbf r)\varphi_q(\mathbf r)\varphi_q^*(\mathbf r')\varphi_p(\mathbf r')}{z-(\varepsilon_q-\varepsilon_p)}. \tag{8}$$

To verify this, take $p=i$, $q=a$: the occupation factor is $+1$ and the first term of (7) appears. Take $p=a$, $q=i$: the factor is $-1$, the orbital product is $A_{ia}^*$, and the denominator is $z+\omega_{ai}$. Pairs with equal occupation drop out. The causal response at a real frequency $\Omega$ is the limit $z=\Omega+i0^+$.

The numerical check propagates the orbitals of the well directly in time and compares the density with (8). At $z=0.9+0.6i$ Ry, with a probe of no particular symmetry, the largest difference is $8.5\times10^{-7}$ of the largest response. In the static limit, (8) also agrees with the density found by diagonalizing the perturbed Hamiltonian.

## At imaginary frequency: real

Set $z=iu$, which returns the growing potential $v(\mathbf r)e^{ut}$. A real potential of this kind must produce a real density change, $e^{ut}\int\chi_0(\mathbf r,\mathbf r';iu)v(\mathbf r')\,d\mathbf r'$. This holds for every real $v$, so the kernel itself is real.

The algebra agrees. The conjugate of the first term in (7) is

$$\left[\frac{A_{ia}}{iu-\omega_{ai}}\right]^*=\frac{A_{ia}^*}{-iu-\omega_{ai}}=-\frac{A_{ia}^*}{iu+\omega_{ai}},$$

which is the second term. Their sum is twice the real part of the first. Multiplying numerator and denominator by $-iu-\omega_{ai}$ gives

$$\chi_0(\mathbf r,\mathbf r';iu)=4\sum_{i,a}\frac{-\omega_{ai}\,\mathrm{Re}A_{ia}+u\,\mathrm{Im}A_{ia}}{\omega_{ai}^2+u^2}. \tag{9}$$

No assumption about real orbitals has been used so far.

## Real orbitals: symmetric

Exchanging $\mathbf r$ and $\mathbf r'$ in the definition of $A_{ia}$ gives $A_{ia}(\mathbf r',\mathbf r)=A_{ia}^*(\mathbf r,\mathbf r')$. Thus $\mathrm{Re}A_{ia}$ is symmetric and $\mathrm{Im}A_{ia}$ antisymmetric. If the orbitals are real, $\mathrm{Im}A_{ia}=0$. With $\rho_{ia}=\varphi_i\varphi_a$, (9) becomes

$$\chi_0(\mathbf r,\mathbf r';iu)=-4\sum_{i,a}\frac{\omega_{ai}}{\omega_{ai}^2+u^2}\,\rho_{ia}(\mathbf r)\rho_{ia}(\mathbf r'). \tag{10}$$

This is visibly real and symmetric. For the well and the cosine probe, only the transition $2\to3$ contributes; its overlap integral is $1/2$, and (10) returns (5).

Real orbitals are available when $h$ is a real operator, as it is here without a magnetic field: the real and imaginary parts of an orbital then solve the same equation at the same energy.

A magnetic flux through a ring removes that freedom. In a model ring with six electrons and a flux of 0.2 quanta, the computed $\chi_0(iu)$ at $u=1$ Ry is still real to rounding, but the largest difference between $\chi_0$ and its transpose is 0.146 of its largest element. By (9) this asymmetry carries a factor $u$ and vanishes in the static limit.

## Real orbitals: negative semidefinite

Multiply (10) by $v^*(\mathbf r)v(\mathbf r')$ and integrate. The two integrals are complex conjugates because $\rho_{ia}$ is real:

$$\iint v^*(\mathbf r)\chi_0(\mathbf r,\mathbf r';iu)v(\mathbf r')\,d\mathbf r\,d\mathbf r'
=-4\sum_{i,a}\frac{\omega_{ai}}{\omega_{ai}^2+u^2}\left|\int\rho_{ia}v\,d\mathbf r\right|^2\le0. \tag{11}$$

Every weight is positive since $\omega_{ai}>0$, so no probe can make the sum positive. This is the claimed sign. Physically, electrons move on balance away from where the potential is raised.

The word "semidefinite" is needed. For constant $v$, orthogonality gives $\int\varphi_i\varphi_a\,d\mathbf r=0$ for every pair, and the response vanishes: a uniform shift of the potential exerts no force. In the discretized well, the constant is the only direction with zero response.

Each weight in (11) falls as $u$ grows, so for any fixed probe the magnitude of the quadratic form (11) cannot grow. The lowest eigenvalue of $\chi_0$ for the well shows the trend: it is $-0.579$ at $u=0$, $-0.418$ at $u=1$ Ry and $-0.156$ at $u=4$ Ry, in units of 1/(bohr Ry).

With complex orbitals, the sign survives in the symmetric part of $\chi_0$. That part contains $\mathrm{Re}A_{ia}=(A_{ia}+A_{ia}^*)/2$, and integrating either $A_{ia}$ or $A_{ia}^*$ with $v^*(\mathbf r)v(\mathbf r')$ gives an absolute square. For a real probe the antisymmetric part contributes nothing, so the whole quadratic form is still nonpositive.

For real orbitals and a gap, the difficulty at the start is now settled. The Coulomb interaction $w=2/|\mathbf r-\mathbf r'|$ has the positive Fourier transform $8\pi/q^2$, so $w^{1/2}$, with transform $\sqrt{8\pi}/q$, is a real symmetric operator. Then $w^{1/2}\chi_0w^{1/2}$ is real and symmetric, and its quadratic form in $g$ equals that of $\chi_0$ in $w^{1/2}g$. Apply (11) to $v=w^{1/2}g$ for an arbitrary function $g$. It shows that $w^{1/2}\chi_0w^{1/2}$ has no positive eigenvalue, so the eigenvalues of $1-w^{1/2}\chi_0w^{1/2}$ are at least 1 and their logarithms are real and finite.

## Two ways to lose the sign

**A real frequency.** For real orbitals the two fractions in (7) combine as

$$\frac1{z-\omega}-\frac1{z+\omega}=\frac{2\omega}{z^2-\omega^2}.$$

At $z=iu$ the denominator is $-(u^2+\omega^2)$, negative for every $u$. At a real frequency $\Omega>\omega$ it is positive. The cosine probe at $\Omega=1.8$ Ry, above the transition at 1.37078 Ry, gives

$$\frac{\omega}{\Omega^2-\omega^2}=\frac{1.37078}{1.8^2-1.37078^2}=+1.007\ \text{Ry}^{-1}.$$

The density now oscillates in phase with the potential, so on balance electrons gather where the potential is raised, against the force. A driven oscillator shows the same reversal: it follows the force below resonance and moves opposite to it above.

**A filled level above an empty one.** Put two electrons in level 2 of the well and leave level 1 empty. The downward transition has $\omega_{12}=-0.82247$ Ry and is no longer cancelled. The static form for the cosine becomes

$$-4\cdot\frac14\left[\frac1{1.37078}-\frac1{0.82247}\right]=+0.486\ \text{Ry}^{-1}.$$

The proof of (11) fails at the point where it used $\omega_{ai}>0$.

If the gap closes, a third condition is affected: the static weight $1/\omega_{ai}$ grows without bound, and the limit $u\to0$ needs separate care. For $u>0$ each weight stays finite, since $\omega/(\omega^2+u^2)\le1/(2u)$.

## What the check program prints

Printed values:

```
well length: 6.0 bohr; electrons: 4; grid points: 59
level 1: 0.27416 Ry
level 2: 1.09662 Ry
level 3: 2.46740 Ry
transition 2->3, omega: 1.37078 Ry = 18.650 eV
transition 1->2 (both filled): 0.82247 Ry
growth rate u: 1.0 Ry; growth time 1/u: 48.38 attoseconds
amplitudes at t=0 from propagation, per Ry of v0 (1/Ry):
  level 2 into 3: -0.23806 -0.17367 i
  level 1 into 2: -0.24530 -0.29825 i
  level 2 into 1: 0.24530 -0.29825 i
probe strength v0: 0.01 Ry
density change at x=1.0 bohr: formula -0.002749, propagated -0.002749 1/bohr
density change at x=5.0 bohr: formula 0.002749, propagated 0.002749 1/bohr
quadratic form of cosine at u=1 Ry, propagated: -0.47612 1/Ry
u (Ry) | form of cosine (1/Ry) | lowest, highest eigenvalue (1/(bohr Ry))
  0.0 | -0.72951 | -0.57940, -8.1e-18
  0.5 | -0.64385 | -0.52420, -1.4e-18
  1.0 | -0.47612 | -0.41754, 1.6e-18
  2.0 | -0.23316 | -0.26739, -3.2e-18
  4.0 | -0.07667 | -0.15631, 9.6e-18
relative change of lowest static eigenvalue, grid halved: 6.7e-16
largest imaginary part of chi0 matrix at iu: 9.5e-19 1/Ry
largest asymmetry of chi0 matrix at iu: 1.7e-18 1/Ry
largest response to constant potential: 2.4e-17 1/Ry
relative error, growing drive: 4.7e-07
relative error, z = 0.9+0.6i Ry: 8.5e-07
relative error, static rediagonalization: 1.0e-08
form of cosine at real frequency 1.8 Ry: +1.00721 1/Ry
static form, only level 2 filled: +0.48634 1/Ry
ring: 6.0 bohr, 24 sites, 6 electrons, flux 0.2 quanta (h/e)
ring gap: 1.8912 Ry
ring, relative error against propagation: 2.4e-06
ring, largest imaginary part at u=1 Ry: 2.3e-18 1/Ry
ring, asymmetry relative to largest element: 0.1460
ring, highest eigenvalue of symmetric part: 3.7e-18 1/Ry
all assertions hold
```
